**Lithium Fermi-contact shift from a ferromagnetic spin density**

The program tests δ = 10⁶ · (μ0 g_e μB ρ/3) · gμB(S+1)/[3k(T − Θ)] ppm, where ρ is the majority-minus-minority density at the Li nucleus with all ions saturated, S and g belong to the magnetic ion, g_e is the free-electron g factor and Θ is the Weiss temperature. It asserts that a Biot-Savart quadrature over a smooth spin density reproduces the contact field. Full diagonalization of a four-site spin-3/2 ring with unequal, signed transfer pathways is asserted to give the saturated contact field, the Curie shift without coupling, and an apparent Weiss temperature that approaches Θ with a deviation proportional to 1/T. A self-consistent mean-field solution is asserted to agree with the linear formula up to a small loss that grows as the square of the applied field. For ρ = 0.005 bohr⁻³, S = 3/2, g = 2, T = 320 K and Θ = −80 K the output shows a shift of 734.56 ppm, against 918.20 ppm for Θ = 0. The coupled ring gives 711.42 ppm, 3.15 % below the Curie-Weiss value, which shows the effect of spin correlations in that small model.

## Verification by program

```python
"""Lithium Fermi-contact shift from a ferromagnetic zero-temperature spin density.

Result under test:
  shift = 1e6 * (mu0*g_e*muB*rho/3) * g*muB*(S+1) / (3*k*(T-Theta))   [ppm]
rho   : majority minus minority electron density at the Li nucleus, all ions saturated
S, g  : spin and g factor of the magnetic ion;  g_e : free-electron g factor (positive)
T     : temperature;  Theta : Weiss temperature (negative for antiferromagnetic coupling)
J     : exchange energy divided by k, in H = J * sum over bonds of S_i.S_j
Majority electrons have their magnetic moments along the applied field B0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.optimize import brentq

MU_B = const.physical_constants["Bohr magneton"][0]
BOHR = const.physical_constants["Bohr radius"][0]
G_E = abs(const.physical_constants["electron g factor"][0])
MU_B_OVER_K = MU_B / const.k

# Round model parameters
rho = 0.005          # bohr^-3
spin = 1.5
g_ion = 2.0
temperature = 320.0  # K
weiss = -80.0        # K
field = 10.0         # T
neighbours = 2
exchange = -3 * weiss / (neighbours * spin * (spin + 1))

# Derived formulas
field_per_density = const.mu_0 * G_E * MU_B / (3 * BOHR**3)  # T per bohr^-3


def scaling_per_tesla(temp, theta):
    return g_ion * MU_B_OVER_K * (spin + 1) / (3 * (temp - theta))


def shift_formula(temp, theta):
    return 1e6 * field_per_density * rho * scaling_per_tesla(temp, theta)


# Contact field by Biot-Savart quadrature over the bound current of a smooth density
def density_shape(r):
    return (1 - 0.3 * r**2) * np.exp(-2 * r)


def current_integrand(theta, r):
    step = 1e-5
    slope = (density_shape(r + step) - density_shape(r - step)) / (2 * step)
    return -slope * np.sin(theta)**2 * 2 * np.pi * np.sin(theta)


angular_radial = dblquad(current_integrand, 0, 20, 0, np.pi)[0]
central_magnetization = G_E * MU_B * rho / (2 * BOHR**3)
field_quadrature = const.mu_0 / (4 * np.pi) * central_magnetization * angular_radial
field_ferro = field_per_density * rho
assert abs(field_quadrature / field_ferro - 1) < 1e-6

# Four-site ring: exact thermal average with unequal, signed transfer pathways
m_values = np.arange(spin, -spin - 1, -1)
dim = len(m_values)
sz = np.diag(m_values)
raising = np.diag(np.sqrt(spin * (spin + 1) - m_values[1:] * (m_values[1:] + 1)), 1)
n_sites = 4
pathways = rho * np.array([0.6, -0.2, 0.4, 0.2])
assert abs(pathways.sum() - rho) < 1e-15


def on_site(operator, site):
    left = np.eye(dim**site)
    right = np.eye(dim**(n_sites - site - 1))
    return np.kron(np.kron(left, operator), right)


sz_sites = [on_site(sz, i) for i in range(n_sites)]
up_sites = [on_site(raising, i) for i in range(n_sites)]
bond_sum = np.zeros((dim**n_sites, dim**n_sites))
for i in range(n_sites):
    j = (i + 1) % n_sites
    flip = up_sites[i] @ up_sites[j].T
    bond_sum += sz_sites[i] @ sz_sites[j] + 0.5 * (flip + flip.T)
total_sz = sum(sz_sites)
density_operator = sum(p * s for p, s in zip(pathways, sz_sites)) / spin


def ring_contact_field(temp, b0, coupling):
    # The moment is opposite to the spin, hence +g*muB*B0*Sz and the final minus sign.
    hamiltonian = coupling * bond_sum + g_ion * MU_B_OVER_K * b0 * total_sz
    energies, states = np.linalg.eigh(hamiltonian)
    weights = np.exp(-(energies - energies[0]) / temp)
    weights /= weights.sum()
    values = np.einsum("an,an->n", states, density_operator @ states)
    return -field_per_density * (weights @ values)


# Saturated ferromagnet reproduces the full contact field
field_ring_saturated = ring_contact_field(0.5, 5.0, -exchange)
assert abs(field_ring_saturated / field_ferro - 1) < 1e-4

# Without coupling the thermal average gives the Curie shift
shift_free = 1e6 * ring_contact_field(temperature, 1.0, 0.0)
shift_curie = shift_formula(temperature, 0.0)
assert abs(shift_free / shift_curie - 1) < 1e-4


# With coupling the apparent Weiss temperature tends to Theta, with a 1/T deviation
def apparent_weiss(temp):
    curie_constant = shift_formula(1.0, 0.0)
    return temp - curie_constant / (1e6 * ring_contact_field(temp, 1.0, exchange))


weiss_hot = apparent_weiss(16000.0)
weiss_hotter = apparent_weiss(32000.0)
assert abs(weiss_hotter - weiss) < 0.5
assert abs((weiss_hot - weiss) / (weiss_hotter - weiss) - 2) < 0.05

shift = shift_formula(temperature, weiss)
shift_ring = 1e6 * ring_contact_field(temperature, 1.0, exchange)
assert abs(shift_ring / shift - 1) < 0.10  # correlations beyond the mean field


# Self-consistent mean field from explicit level sums
def level_polarization(energy_per_m, temp):
    weights = np.exp(m_values * energy_per_m / temp)
    return (m_values @ weights) / (spin * weights.sum())


def mean_field_polarization(b0):
    def mismatch(p):
        local = g_ion * MU_B_OVER_K * b0 - neighbours * exchange * spin * p
        return p - level_polarization(local, temperature)
    return brentq(mismatch, 0.0, 1.0, xtol=1e-15, rtol=1e-14)


def saturation_loss(b0):
    linear = scaling_per_tesla(temperature, weiss) * b0
    return 1 - mean_field_polarization(b0) / linear


loss = saturation_loss(field)
assert 0 < loss < 2e-3
assert abs(saturation_loss(2 * field) / loss - 4) < 0.1
shift_mean_field = 1e6 * field_ferro * mean_field_polarization(field) / field

polarization = scaling_per_tesla(temperature, weiss) * field
print(f"Spin density at Li, ferromagnetic state: {rho:.4f} bohr^-3")
print(f"Ion spin S: {spin:.1f}")
print(f"Ion g factor: {g_ion:.1f}")
print(f"Free-electron g factor: {G_E:.6f}")
print(f"Temperature: {temperature:.1f} K")
print(f"Weiss temperature: {weiss:.1f} K")
print(f"T - Theta: {temperature - weiss:.1f} K")
print(f"Applied field: {field:.1f} T")
print(f"muB/k: {MU_B_OVER_K:.6f} K/T")
print(f"Contact field per unit density: {field_per_density:.4f} T bohr^3")
print(f"Ferromagnetic contact field, formula: {field_ferro:.6f} T")
print(f"Ferromagnetic contact field, quadrature: {field_quadrature:.6f} T")
print(f"Ferromagnetic contact field, ring: {field_ring_saturated:.6f} T")
print(f"Scaling factor per tesla: {polarization / field:.6e} 1/T")
print(f"Scaling factor at applied field: {polarization:.6f}")
print(f"Paramagnetic contact field: {1e3 * field_ferro * polarization:.4f} mT")
print(f"Li contact shift, Curie-Weiss: {shift:.2f} ppm")
print(f"Li contact shift, Curie (Theta = 0): {shift_curie:.2f} ppm")
print(f"Uncoupled ring shift, exact average: {shift_free:.2f} ppm")
print(f"Mean-field shift at applied field: {shift_mean_field:.2f} ppm")
print(f"Relative saturation loss at applied field: {100 * loss:.4f} %")
print(f"Ring exchange J/k: {exchange:.2f} K")
print(f"Ring pathway densities: {np.array2string(pathways, precision=4)} bohr^-3")
print(f"Apparent ring Weiss temperature at 16000 K: {weiss_hot:.3f} K")
print(f"Apparent ring Weiss temperature at 32000 K: {weiss_hotter:.3f} K")
print(f"Coupled ring shift, exact average: {shift_ring:.2f} ppm")
print(f"Ring shift relative to Curie-Weiss: {100 * (shift_ring / shift - 1):.2f} %")
print("PASS")
```

Printed output:

```
Spin density at Li, ferromagnetic state: 0.0050 bohr^-3
Ion spin S: 1.5
Ion g factor: 2.0
Free-electron g factor: 2.002319
Temperature: 320.0 K
Weiss temperature: -80.0 K
T - Theta: 400.0 K
Applied field: 10.0 T
muB/k: 0.671714 K/T
Contact field per unit density: 52.4912 T bohr^3
Ferromagnetic contact field, formula: 0.262456 T
Ferromagnetic contact field, quadrature: 0.262456 T
Ferromagnetic contact field, ring: 0.262456 T
Scaling factor per tesla: 2.798808e-03 1/T
Scaling factor at applied field: 0.027988
Paramagnetic contact field: 7.3456 mT
Li contact shift, Curie-Weiss: 734.56 ppm
Li contact shift, Curie (Theta = 0): 918.20 ppm
Uncoupled ring shift, exact average: 918.20 ppm
Mean-field shift at applied field: 734.38 ppm
Relative saturation loss at applied field: 0.0256 %
Ring exchange J/k: 32.00 K
Ring pathway densities: [ 0.003 -0.001  0.002  0.001] bohr^-3
Apparent ring Weiss temperature at 16000 K: -80.240 K
Apparent ring Weiss temperature at 32000 K: -80.120 K
Coupled ring shift, exact average: 711.42 ppm
Ring shift relative to Curie-Weiss: -3.15 %
PASS
```
